# Two Switching Paths, Two Spontaneous Polarizations in Orthorhombic Hafnia: a numerical check

```python
"""Result under test: one polar HfO2 crystal has two spontaneous polarizations,
  Ps_N = +8 e delta/(a b c)          (oxygen stays between Hf planes)
  Ps_C = -8 e (c/4 - delta)/(a b c)  (oxygen crosses an Hf plane),
and the full switching changes 2 Ps differ by 4 e/(a b).
a, b, c: cell edges, c polar; delta: oxygen offset from the midplane;
h = c/2: column period; column area = a b/2; e > 0; Hf +4, O -2.
S- has oxygen at +delta, S+ has it at -delta. Lengths in nm, energies in eV.
A quantum chain tests that the transported charge is an integer although
the dynamic charge varies along the path."""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

a, b, c, delta = 0.52, 0.50, 0.50, 0.05
h, column_area, volume = c / 2, a * b / 2, a * b * c
to_uC = const.e * 1e18 * 100          # e/nm^2 -> uC/cm^2

# ---------- explicit crystal: fluorite with half the O columns displaced
hafnium = np.array([(0, 0, 0), (.5, .5, 0), (.5, 0, .5), (0, .5, .5)])
oxygen = np.array(list(itertools.product((.25, .75), repeat=3)))
active = oxygen[:, 0] < 0.5
column_one = active & (oxygen[:, 1] < 0.5)


def displaced(shift_nm):
    result = oxygen.copy()
    result[:, 2] += shift_nm / c
    return result


def wrapped(points):
    return {tuple(np.round(p % 1.0, 6) % 1.0) for p in points}


def cell_dipole(oxy):
    """Formal dipole of the listed ions, e nm."""
    return c * (4 * hafnium[:, 2].sum() - 2 * oxy[:, 2].sum())


start = displaced(active * delta)
move_N = active * (-2 * delta)
move_C = active * (h - 2 * delta)
move_M = np.where(column_one, move_C, move_N)
target = wrapped(displaced(active * (-delta)))
change, midpoint = {}, {}
for name, move in (("N", move_N), ("C", move_C), ("M", move_M)):
    end = displaced(active * delta + move)
    half = displaced(active * delta + move / 2)
    assert wrapped(end) == target and len(target) == 8
    change[name] = (cell_dipole(end) - cell_dipole(start)) / volume * to_uC
    midpoint[name] = round(cell_dipole(half) / c, 8) % 2
Ps = {name: value / 2 for name, value in change.items()}

# inversion plus an fcc translation turns S- into S+
translation = np.array([.5, .5, 0])
assert wrapped(-start + translation) == target
assert wrapped(-hafnium + translation) == wrapped(hafnium)

quantum_e = to_uC / (a * b)
quantum_pair = 2 * quantum_e
assert np.isclose(Ps["N"], 8 * delta / volume * to_uC)
assert np.isclose(Ps["C"], -8 * (c / 4 - delta) / volume * to_uC)
assert np.isclose(change["N"] - change["C"], 4 * to_uC / (a * b))
assert midpoint["N"] == 0 and midpoint["C"] == 0 and midpoint["M"] == 1
raw_plus = cell_dipole(displaced(active * (-delta))) / volume * to_uC


def on_lattice(value):
    ratio = (value - raw_plus) / quantum_pair
    return abs(ratio - round(ratio)) < 1e-8


assert on_lattice(Ps["N"]) and on_lattice(Ps["C"])
assert not on_lattice(Ps["M"])

# ---------- finite column: same interior, one O ion moved end to end
cells = 12
sites = np.arange(cells) * h + h / 2 + delta
end_N, end_C = sites - 2 * delta, sites + h - 2 * delta
set_N, set_C = set(np.round(end_N, 8)), set(np.round(end_C, 8))
lost, gained = set_N - set_C, set_C - set_N
assert len(lost) == 1 and len(gained) == 1
assert min(set_N) in lost and max(set_C) in gained
column_difference = (-2 * end_N.sum() + 2 * end_C.sum()) \
    / (cells * h * column_area) * to_uC
assert np.isclose(column_difference, change["N"] - change["C"])

# ---------- quantum chain: doubly filled lowest band, plane waves
hbar2_m = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2
G = 2 * np.pi / h
waves = np.arange(-6, 7)
anion_V, cation_V = 8.0, 2.0


def bands(k, x, A, B):
    coupling = -A / 2 * np.exp(-1j * G * x) - B / 2
    H = np.diag(hbar2_m / 2 * (k + waves * G)**2).astype(complex)
    H += np.diag(np.full(12, coupling), -1)
    H += np.diag(np.full(12, np.conj(coupling)), 1)
    return np.linalg.eigh(H)


k_mesh = G * (np.arange(48) / 48 - 0.5)


def centre_speed(x, A=anion_V, B=cation_V):
    """d(Wannier centre)/d(anion position) from linear response."""
    slope = 1j * G * A / 2 * np.exp(-1j * G * x)
    dHdx = np.diag(np.full(12, slope), -1) \
        + np.diag(np.full(12, np.conj(slope)), 1)
    total = 0.0
    for k in k_mesh:
        E, U = bands(k, x, A, B)
        x_part = U[:, 0].conj() @ dHdx @ U[:, 1:]
        k_part = U[:, 1:].conj().T @ (hbar2_m * (k + waves * G) * U[:, 0])
        total += -2 * np.imag(np.sum(x_part * k_part / (E[0] - E[1:])**2))
    return total / len(k_mesh)      # h/(2 pi) times G/48 equals 1/48


nodes, weights = np.polynomial.legendre.leggauss(28)


def centre_shift(x0, x1, A=anion_V, B=cation_V):
    xs = (x0 + x1) / 2 + (x1 - x0) / 2 * nodes
    return (x1 - x0) / 2 * sum(w * centre_speed(x, A, B)
                               for w, x in zip(weights, xs))


def wilson_centre(x, count=400):
    states = [bands(G * (j / count - 0.5), x, anion_V, cation_V)[1][:, 0]
              for j in range(count)]
    product = 1.0 + 0j
    for left, right in zip(states[:-1], states[1:]):
        product *= np.vdot(left, right)
    product *= np.vdot(states[-1][:-1], states[0][1:])
    return -np.angle(product) / G


x_minus, x_plus = h / 2 + delta, h / 2 - delta
shift_N = centre_shift(x_minus, x_plus)
shift_C = centre_shift(x_minus, x_plus + h)
assert abs(centre_speed(0.07, anion_V, 0.0) - 1) < 1e-6
assert abs(shift_C - shift_N - h) < 1e-6
wilson_difference = wilson_centre(x_plus) - wilson_centre(x_minus)
for shift in (shift_N, shift_C):
    misfit = (wilson_difference - shift) / h
    assert abs(misfit - round(misfit)) < 1e-4
# exchanged potentials: electrons stay with the cation
control = centre_shift(x_minus, x_plus + h, cation_V, anion_V) \
    - centre_shift(x_minus, x_plus, cation_V, anion_V)
assert abs(control) < 1e-6
Z_mid, Z_plane, Z_polar = [-2 * centre_speed(x) for x in (h / 2, 0.0, x_plus)]
assert abs(Z_mid - Z_plane) > 0.1 and abs(Z_polar + 2) > 0.01


def gap_at(x):
    energies = np.array([bands(k, x, anion_V, cation_V)[0] for k in k_mesh])
    return energies[:, 1].min() - energies[:, 0].max()


minimum_gap = min(gap_at(x) for x in np.linspace(0, h, 41))
assert minimum_gap > 0
dipole_to_P = to_uC / (h * column_area)
Ps_quantum_N = -shift_N * dipole_to_P
Ps_quantum_C = -shift_C * dipole_to_P
assert np.isclose(Ps_quantum_N - Ps_quantum_C, quantum_pair, rtol=1e-5)

# ---------- field work and neglected effects, rough device values
field = 0.2                          # V/nm = 2 MV/cm
work_N = field * change["N"] / to_uC * volume
work_C = field * change["C"] / to_uC * volume
assert work_N > 0 > work_C
other_shift, eps_film, eps_oxide = 0.005, 30.0, 3.9
film, oxide, temperature, oxide_limit = 10.0, 1.0, 300.0, 10.0
other_P = 4 * 2 * other_shift / volume * to_uC
dielectric_P = const.epsilon_0 * (eps_film - 1) * field * 1e9 * 100
strain_P = quantum_pair * (1 - 1 / 1.01)
grain_factor = quad(lambda t: np.cos(t) * np.sin(t), 0, np.pi / 2)[0]
P_SI = Ps["N"] / 100
E_film, E_oxide = np.linalg.solve(
    [[film, oxide],
     [const.epsilon_0 * eps_film, -const.epsilon_0 * eps_oxide]],
    [0, -P_SI])
formula = -P_SI / (const.epsilon_0 * (eps_film + eps_oxide * film / oxide))
assert np.isclose(E_film, formula)
thermal = const.k * temperature / const.e

print(f"Cell edges a, b, c: {a:.2f}, {b:.2f}, {c:.2f} nm")
print(f"Oxygen offset delta: {delta:.3f} nm; column period h: {h:.3f} nm")
print(f"Cell volume: {volume:.3f} nm^3; column area: {column_area:.3f} nm^2")
print(f"Conversion of 1 e/nm^2: {to_uC:.3f} uC/cm^2")
print(f"O displacement, path N: {-2*delta:.3f} nm")
print(f"O displacement, path C: {h-2*delta:.3f} nm")
print(f"Change S- to S+, path N: {change['N']:.1f} uC/cm^2")
print(f"Change S- to S+, path C: {change['C']:.1f} uC/cm^2")
print(f"Difference of changes: {change['N']-change['C']:.1f} uC/cm^2")
print(f"Ps of S+, path N: {Ps['N']:.1f} uC/cm^2")
print(f"Ps of S+, path C: {Ps['C']:.1f} uC/cm^2")
print(f"Difference of Ps: {Ps['N']-Ps['C']:.1f} uC/cm^2")
print(f"Cell quantum e/(ab): {quantum_e:.1f} uC/cm^2")
print(f"Spin-paired quantum 2e/(ab): {quantum_pair:.1f} uC/cm^2")
print(f"Mixed path, change: {change['M']:.1f} uC/cm^2")
print(f"Mixed path, half change: {Ps['M']:.1f} uC/cm^2")
print("Midpoint dipole/(ec) modulo 2, N, C, mixed: "
      + ", ".join(f"{midpoint[n]:.0f}" for n in "NCM"))
print(f"Finite column: {cells} cells, O ions moved end to end: {len(gained)}")
print(f"Finite-column difference: {column_difference:.1f} uC/cm^2")
print(f"Chain potentials, anion, cation: {anion_V:.1f}, {cation_V:.1f} eV")
print(f"Smallest chain gap on the cycle: {minimum_gap:.2f} eV")
print(f"Dynamic O charge at midplane: {Z_mid:.3f} e")
print(f"Dynamic O charge at Hf plane: {Z_plane:.3f} e")
print(f"Dynamic O charge at S+: {Z_polar:.3f} e")
print(f"Electron centre shift, path N: {shift_N:.5f} nm")
print(f"Electron centre shift, path C: {shift_C:.5f} nm")
print(f"Centre shift difference / h: {(shift_C-shift_N)/h:.6f}")
print(f"Same with potentials exchanged: {abs(control)/h:.6f}")
print(f"Quantum-chain Ps, path N: {Ps_quantum_N:.1f} uC/cm^2")
print(f"Quantum-chain Ps, path C: {Ps_quantum_C:.1f} uC/cm^2")
print(f"Quantum-chain Ps difference: {Ps_quantum_N-Ps_quantum_C:.1f} uC/cm^2")
print(f"Static S+ charge used on whole path, Ps difference: "
      f"{-Z_polar*h/2*dipole_to_P:.1f} uC/cm^2")
print(f"Applied field: {field*10:.1f} MV/cm")
print(f"Field work S- to S+ per cell, path N: {work_N:.3f} eV")
print(f"Field work S- to S+ per cell, path C: {work_C:.3f} eV")
print(f"Other O shift {other_shift:.3f} nm contributes: {other_P:.1f} uC/cm^2")
print(f"Film relative permittivity (rough): {eps_film:.0f}")
print(f"Dielectric polarization at the field: {dielectric_P:.1f} uC/cm^2")
print(f"Quantum change for 1% area strain: {strain_P:.2f} uC/cm^2")
print(f"Random-grain factor: {grain_factor:.3f}")
print(f"Random-grain Ps, path N: {grain_factor*Ps['N']:.1f} uC/cm^2")
print(f"Random-grain |Ps|, path C: {grain_factor*abs(Ps['C']):.1f} uC/cm^2")
print(f"Thermal energy at {temperature:.0f} K: {thermal:.4f} eV")
print(f"Chain gap / thermal energy: {minimum_gap/thermal:.0f}")
print(f"Voltage across {film:.0f} nm film: {field*film:.1f} V")
print(f"SiO2 layer: {oxide:.1f} nm, relative permittivity {eps_oxide:.1f}")
print(f"Depolarizing field in film: {E_film/1e8:.1f} MV/cm")
print(f"Field in SiO2: {E_oxide/1e8:.1f} MV/cm")
print(f"Rough SiO2 breakdown field: {oxide_limit:.0f} MV/cm")
print(f"SiO2 field / breakdown field: {E_oxide/1e8/oxide_limit:.1f}")
print("success")
```

It prints:

```
Cell edges a, b, c: 0.52, 0.50, 0.50 nm
Oxygen offset delta: 0.050 nm; column period h: 0.250 nm
Cell volume: 0.130 nm^3; column area: 0.130 nm^2
Conversion of 1 e/nm^2: 16.022 uC/cm^2
O displacement, path N: -0.100 nm
O displacement, path C: 0.150 nm
Change S- to S+, path N: 98.6 uC/cm^2
Change S- to S+, path C: -147.9 uC/cm^2
Difference of changes: 246.5 uC/cm^2
Ps of S+, path N: 49.3 uC/cm^2
Ps of S+, path C: -73.9 uC/cm^2
Difference of Ps: 123.2 uC/cm^2
Cell quantum e/(ab): 61.6 uC/cm^2
Spin-paired quantum 2e/(ab): 123.2 uC/cm^2
Mixed path, change: -24.6 uC/cm^2
Mixed path, half change: -12.3 uC/cm^2
Midpoint dipole/(ec) modulo 2, N, C, mixed: 0, 0, 1
Finite column: 12 cells, O ions moved end to end: 1
Finite-column difference: 246.5 uC/cm^2
Chain potentials, anion, cation: 8.0, 2.0 eV
Smallest chain gap on the cycle: 5.98 eV
Dynamic O charge at midplane: -2.667 e
Dynamic O charge at Hf plane: -1.600 e
Dynamic O charge at S+: -2.032 e
Electron centre shift, path N: -0.12007 nm
Electron centre shift, path C: 0.12993 nm
Centre shift difference / h: 1.000000
Same with potentials exchanged: 0.000000
Quantum-chain Ps, path N: 59.2 uC/cm^2
Quantum-chain Ps, path C: -64.1 uC/cm^2
Quantum-chain Ps difference: 123.2 uC/cm^2
Static S+ charge used on whole path, Ps difference: 125.2 uC/cm^2
Applied field: 2.0 MV/cm
Field work S- to S+ per cell, path N: 0.160 eV
Field work S- to S+ per cell, path C: -0.240 eV
Other O shift 0.005 nm contributes: 4.9 uC/cm^2
Film relative permittivity (rough): 30
Dielectric polarization at the field: 5.1 uC/cm^2
Quantum change for 1% area strain: 1.22 uC/cm^2
Random-grain factor: 0.500
Random-grain Ps, path N: 24.6 uC/cm^2
Random-grain |Ps|, path C: 37.0 uC/cm^2
Thermal energy at 300 K: 0.0259 eV
Chain gap / thermal energy: 231
Voltage across 10 nm film: 2.0 V
SiO2 layer: 1.0 nm, relative permittivity 3.9
Depolarizing field in film: -8.1 MV/cm
Field in SiO2: 80.7 MV/cm
Rough SiO2 breakdown field: 10 MV/cm
SiO2 field / breakdown field: 8.1
success
```
